# Zero-Phonon Weight of a Defect with Displaced Wells of Unequal Frequency, part 2

A point defect in a semiconductor has an electronic ground state g and an excited state e, with different relaxed geometries and vibrational frequencies. The problem is to find the share of its emission that leaves no phonon in the lattice.

In the one-mode model, the mass-weighted coordinate $Q$ runs along the straight line between the two geometries, and both wells are harmonic:

$$V_g=\tfrac12\omega_g^2Q^2,\qquad V_e=E_0+\tfrac12\omega_e^2(Q-\Delta Q)^2 .$$

Their vibrational ground states are $\psi_g$ and $\psi_e$, with zero-point widths $\sigma_i=\sqrt{\hbar/2\omega_i}$. The levels are $|n_g\rangle$ and $|n_e\rangle$, and the line from $|0_e\rangle$ to $|0_g\rangle$ has photon energy

$$E_{\rm ZPL}=E_0+\tfrac12\hbar(\omega_e-\omega_g).$$

For a constant transition moment, emission from $|0_e\rangle$ has the phonon-line weights $p_m=|\langle m_g|0_e\rangle|^2$, with $\sum_mp_m=1$. The zero-phonon weight is $W=p_0$. With $\Omega=\omega_g+\omega_e$, $\delta=\ln(\omega_e/\omega_g)$ and the Huang-Rhys factors $S_i=\omega_i\Delta Q^2/2\hbar$,

$$W=W_0e^{-X},\quad W_0=\frac{2\sqrt{\omega_g\omega_e}}{\Omega}=\operatorname{sech}\frac\delta2,\quad X=\frac{\omega_g\omega_e\Delta Q^2}{\hbar\Omega}=\frac{2S_gS_e}{S_g+S_e}.$$

This came from completing the square in the product $\psi_g\psi_e$, a Gaussian centred at $Q_c=\omega_e\Delta Q/\Omega$, then integrating and squaring. The factor $W_0$ is the weight at zero displacement, and $1-W_0$ is the loss from unequal widths. The mean phonon number in emission is $\bar m=S_g+\sinh^2(\delta/2)$.

The example has $\hbar\omega_g=40$ meV, $\hbar\omega_e=35$ meV and $\Delta Q=0.70$ amu$^{1/2}$ Å. The unit conversion is $\hbar^2/(\text{amu Å}^2)=4.180$ meV. The results are $S_g=2.344$, $S_e=2.051$, $X=2.188$, $W_0=0.9978$ and $W=11.2\%$. The relaxation energies $S_i\hbar\omega_i$ are 93.8 meV in the ground well and 71.8 meV in the excited well. In the printed numerical output, D stands for $\Delta Q$, and "diagonalized" refers to a check of $W$ in the number states of the ground well.

### (g) Many modes and mode rotation

**Question.** Generalize $W$ to $N$ modes whose directions may differ between the two states. Then examine whether one effective mode is an adequate replacement.

**Solution.** Let $\mathbf q$ be the normal coordinates of the ground state and $\mathbf d$ the position of the excited minimum, with $|\mathbf d|=\Delta Q$. Let $A$ be the diagonal matrix of ground frequencies. If the excited normal axes are rotated by an orthogonal matrix $R$, the excited frequency matrix is $B=R\,\mathrm{diag}(\omega_{e,k})\,R^T$. The ground states are

$$\psi_g=\frac{(\det A)^{1/4}}{(\pi\hbar)^{N/4}}e^{-\mathbf q^TA\mathbf q/2\hbar},\qquad \psi_e=\frac{(\det B)^{1/4}}{(\pi\hbar)^{N/4}}e^{-(\mathbf q-\mathbf d)^TB(\mathbf q-\mathbf d)/2\hbar}.$$

The steps follow those for one mode. The centre of the product is $\mathbf q_c=(A+B)^{-1}B\mathbf d$, and the remainder after completing the square is $\mathbf d^T[B-B(A+B)^{-1}B]\mathbf d$. Writing the first $B$ in the bracket as $(A+B)(A+B)^{-1}B$ turns the bracket into $A(A+B)^{-1}B$. Along the eigenaxes of $A+B$ the integral is a product of one-dimensional Gaussians, equal to $(2\pi\hbar)^{N/2}/\sqrt{\det(A+B)}$. After squaring,

$$W=\frac{2^N\sqrt{\det A\,\det B}}{\det(A+B)}\exp\left[-\frac1\hbar\mathbf d^TA(A+B)^{-1}B\,\mathbf d\right].$$

Without rotation this is a product of one-mode results. Small width losses then accumulate: thirty modes, each with the frequency ratio of the example, lose 6.5% at zero displacement.

Rotation can also cause a loss where the frequencies alone cause none. Take two modes with the same frequencies $\omega_1,\omega_2$ in both states, no displacement, and axes rotated by $\theta$. Multiplying out the determinant gives $\det(A+B)=4\omega_1\omega_2+(\omega_1-\omega_2)^2\sin^2\theta$, and so

$$W=\frac{4\omega_1\omega_2}{4\omega_1\omega_2+(\omega_1-\omega_2)^2\sin^2\theta}.$$

For phonon energies of 20 and 80 meV and $\theta=10^\circ$ the loss is 1.7%. The widths along the principal axes agree, but the elliptical zero-point distributions point in different directions. In general the loss at zero displacement vanishes when $A=B$, that is, when the two wavefunctions coincide.

Now consider the effective mode. Along the straight line, $\mathbf q=Q\mathbf d/\Delta Q$, the ground energy is $\frac12Q^2\sum_k\omega_k^2d_k^2/\Delta Q^2$. The curvature therefore gives a root-mean-square frequency, with weights $d_k^2/\Delta Q^2$. Suppose that the 40 meV mode really stands for modes at 20 and 80 meV. If $f$ is the share of $\Delta Q^2$ in the lower mode,

$$400f+6400(1-f)=1600\quad\Rightarrow\quad f=0.80 .$$

Let both excited frequencies be lower by the same ratio, 35/40. The total displacement and both relaxation energies then equal those of the effective mode. The exponent, however, is linear in frequency. It contains the mean, $0.8\times20+0.2\times80=32$ meV, instead of 40 meV:

$$X=2.188\times\frac{32}{40}=1.750,\qquad W=(0.9978)^2e^{-1.750}=17.3\% .$$

A mean is never above the root mean square. With a common frequency ratio and no rotation, one effective mode therefore gives an exponent that is too large or equal. The prefactor acts the other way, since each additional mode brings a factor below one; in this example the exponent prevails.

Rotating the excited axes by 10° raises $W$ further, to 21.5%, although rotation alone is a loss at zero displacement. The reason is again the exponent. Take $d_1,d_2>0$ and a rotation that turns the soft excited axis towards $\mathbf d$. To first order in $\theta$, $B$ acquires the off-diagonal element $\theta(\omega_{e,1}-\omega_{e,2})$, which is negative.

The matrix in the exponent is $G=A(A+B)^{-1}B=(A^{-1}+B^{-1})^{-1}$. Varying the inverses gives $\delta G=GB^{-1}\,\delta B\,B^{-1}G$. Before rotation $GB^{-1}=A(A+B)^{-1}$ equals $40/75$ times the unit matrix, because both modes have the same frequency ratio. Hence

$$\delta X=\left(\frac{40}{75}\right)^2\frac{2\theta\,d_1d_2(\omega_{e,1}-\omega_{e,2})}{\hbar}.$$

Here $d_1d_2=\sqrt{0.8\times0.2}\,\Delta Q^2=0.4\,\Delta Q^2$, the excited phonon energies are 17.5 and 70 meV, and $\theta=0.1745$. In the present units,

$$\delta X=0.2844\times2\times0.1745\times\frac{0.4\times0.49}{4.180}\times(-52.5)=-0.244 .$$

This multiplies $W$ by 1.28. Together with the 1.7% rotation loss it predicts a factor of about 1.26; the full formula gives $21.5/17.3=1.24$, and the rest is of higher order in the angle. The opposite rotation reverses the sign of $\delta X$. The excited relaxation energy is not held fixed in this comparison: the rotation that raises $W$ to 21.5% lowers it from 71.8 to 39.8 meV.

### (h) Temperature

**Question.** Suppose that the excited vibrations are in thermal equilibrium before emission. What happens to the line at 300 K and at 448 K (175 °C), a temperature for a hot power device?

**Solution.** The level $|n_e\rangle$ has the population $P_n=(1-x)x^n$, with $x=e^{-\hbar\omega_e/k_BT}$. The line from $|0_e\rangle$ to $|0_g\rangle$ keeps the weight $(1-x)W$, which is 8.3% at 300 K and 6.7% at 448 K.

Transitions from $|n_e\rangle$ to $|n_g\rangle$ also leave the phonon number unchanged. Their photon energies are $E_{\rm ZPL}+n\hbar(\omega_e-\omega_g)$. For equal frequencies they coincide; here each lies 5 meV below the previous one. If the lines are broader than this spacing, they merge and their sum is the relevant quantity. That sum is 11.9% at 300 K and 11.6% at 448 K, slightly above the 11.2% of the cold defect.

The line with $n=1$ explains the increase. The first excited state of an oscillator is $\sqrt{2\omega/\hbar}\,y$ times its ground state, so

$$\frac{\langle1_g|1_e\rangle}{\langle0_g|0_e\rangle}=\frac{2\sqrt{\omega_g\omega_e}}{\hbar}\,\big\langle Q(Q-\Delta Q)\big\rangle .$$

The average is taken over the normalized product $\psi_g\psi_e$, which has centre $Q_c$ and variance $\hbar/\Omega$. Since $Q_c-\Delta Q=-\omega_g\Delta Q/\Omega$,

$$\big\langle Q(Q-\Delta Q)\big\rangle=\frac{\hbar}{\Omega}-\frac{\omega_g\omega_e\Delta Q^2}{\Omega^2}=\frac\hbar\Omega(1-X),$$

and the ratio of the two weights is $W_0^2(1-X)^2$. For $X=2.188$ it is 1.41, so the 1–1 line has a weight of 15.7% for a defect that is in the level $|1_e\rangle$, more than the 0–0 line. Moderate heating therefore raises the sum. The levels with $n\ge2$ supply the rest of it. Subtracting the first two contributions from the sums shows that their average weight is about 8% at 300 K and 7% at 448 K, so their growing population pulls the sum down again.

This weak dependence on temperature was found for one mode with $\Delta Q=0.70$ amu$^{1/2}$ Å and is not a general property of the one-mode model. With $\Delta Q=0.40$ amu$^{1/2}$ Å and the same frequencies, the sum falls from 49% for the cold defect to 31% at 448 K. The weak dependence should not be carried over to a real defect. In a crystal the coupling is usually spread over many modes, each with a small Huang-Rhys factor $S_k$. Take equal frequencies in the two states, and mode frequencies spread over a range much wider than the line. The weight of the sharp zero-phonon line is then close to $\exp[-\sum_kS_k(2\bar n_k+1)]$, where $\bar n_k$ is the thermal phonon number of mode $k$, and it falls steadily on heating. The spread of frequencies is essential. If all modes had the same frequency, absorbing a phonon from one mode and emitting one into another would leave the photon energy unchanged, and the one-mode result would return: thirty modes at 40 meV sharing $S=2.344$ keep 11% at the line position at 448 K, where the exponential gives 0.7%. With a spread, such processes form a background around the line, and a broadened line collects part of it.

### (i) Other neglected effects and the real case

**Question.** Estimate the influence of anharmonicity, of a transition moment that depends on $Q$, and of the photon-energy factor in the emission rate. Then set the model beside a real defect.

**Solution.** *Anharmonicity.* Multiply each harmonic potential by $1+\kappa y/3\Delta Q$, where $y$ is measured from its own minimum. The second derivative becomes $\omega_i^2(1+\kappa y/\Delta Q)$, so $\kappa$ is the fractional change of the force constant over the distance $\Delta Q$. With $\kappa=\pm0.10$ chosen separately in each well, numerical solution for the four sign combinations gives weights from 10.5% to 11.9%.

*Transition moment.* Let $M(Q)=M_0[1+\eta(Q-\Delta Q)/\Delta Q]$. In the zero-phonon amplitude a linear factor is replaced by its value at the centre $Q_c$ of the product Gaussian, which is $1-\eta\omega_g/\Omega$. The total strength, by completeness, is proportional to $\langle0_e|M^2|0_e\rangle=M_0^2(1+\eta^2\sigma_e^2/\Delta Q^2)$. The share of the zero-phonon line becomes

$$W\,\frac{(1-\eta\omega_g/\Omega)^2}{1+\eta^2\sigma_e^2/\Delta Q^2}.$$

It is 10.0% for $\eta=0.10$ and 12.4% for $\eta=-0.10$. In the second case the moment is larger on the side of the ground minimum, where the overlap is concentrated relative to the excited minimum.

*Emission rate.* In a medium whose refractive index is constant over the spectrum, the photon emission rate of a dipole grows as the cube of the photon energy. The phonon lines lie at lower energies and are weakened relative to the zero-phonon line. The zero-phonon share of the emitted photons is

$$W_{\rm rate}=\frac{W\,E_{\rm ZPL}^3}{\sum_mp_m(E_{\rm ZPL}-m\hbar\omega_g)^3}.$$

For $E_{\rm ZPL}=1.10$ eV this is 14.4%. A simple estimate puts the whole emission, zero-phonon line included, at its mean photon energy, which lies $\bar m\hbar\omega_g=2.349\times40=94$ meV below $E_{\rm ZPL}$, and gives $11.2\%/(1-0.094/1.10)^3=14.6\%$. A comparison with a measured spectrum must state which of the two shares is meant.

*The real case.* The round parameters are meant as an illustration for vacancy-type colour centres in 4H-SiC, a material for power devices. The neutral divacancy, for example, emits near 1.1 eV, and its zero-phonon share at low temperature is roughly several per cent. The model's 11% is of that order, but it follows from round inputs and is not a prediction for that defect. Real centres couple to many phonons, which breaks the one-mode assumption. In the two-mode example this moved the weight from 11% to 17%, and to 21% with the chosen rotation. The 20 and 80 meV modes are an illustration, not the phonon spectrum of a particular centre. The effects in this part were varied one at a time, and their changes need not add when they act together.

In these examples the zero-phonon weight therefore depends far more on the displacement, its distribution over the modes and the directions of the excited axes than on the width loss $1-\operatorname{sech}(\delta/2)$. That loss does not depend on $\Delta Q$. For a small mismatch in one mode it is the main reduction only when $\Delta Q$ is close to zero; it grows when the frequencies differ strongly or when many modes change together. The remaining printed values are in the numerical output.

## Calculated quantities

```
Ground phonon energy: 40.0 meV
Excited phonon energy: 35.0 meV
Displacement: 0.70 amu^1/2 Angstrom
hbar^2/(amu Angstrom^2): 4.18016 meV
Huang-Rhys factor, ground S_g: 2.3444 (no unit)
Huang-Rhys factor, excited S_e: 2.0514 (no unit)
Ground relaxation energy: 93.78 meV
Excited relaxation energy: 71.80 meV
Log frequency ratio delta: -0.13353 (no unit)
Ground width: 0.22859 amu^1/2 Angstrom
Excited width: 0.24437 amu^1/2 Angstrom
Overlap centre: 0.3267 amu^1/2 Angstrom
Zero-point shift of line: -2.500 meV
Exponent 2 S_g S_e/(S_g+S_e): 2.1881 (no unit)
Exponential factor: 0.11213 (fraction)
Prefactor = weight at D=0: 0.997775 (fraction)
Loss at D=0: 0.2225 %
Leading estimate delta^2/8: 0.2229 %
Two-phonon weight at D=0: 0.2217 %
Four-phonon weight at D=0: 0.000739 %
Zero-phonon weight W: 11.188 %
Diagonalized zero-phonon weight: 11.188 %
Equal-frequency weight exp(-S_g): 9.590 %
Mean emitted phonon number: 2.3489 (no unit)
Largest formula-diagonalization error: 1.2e-15 (fraction)
Loss at D=0, frequency ratio 1.5: 2.020 %
Loss at D=0, frequency ratio 2.0: 5.719 %
Loss at D=0, frequency ratio 4.0: 20.000 %
Loss at D=0, 30 modes of example ratio: 6.46 %
300 K, 0-0 line only: 8.299 %
300 K, all n-n lines: 11.856 %
448 K, 0-0 line only: 6.669 %
448 K, all n-n lines: 11.625 %
Spacing of successive n-n lines: -5.0 meV
Cubic force-constant change over D: 10 %
Anharmonic W, lowest: 10.516 %
Anharmonic W, highest: 11.908 %
Transition-moment change over D: 10 %
W, moment falling toward excited side: 12.398 %
W, moment rising toward excited side: 10.014 %
Zero-phonon photon energy: 1.10 eV
W as share of photon emission rate: 14.443 %
Two-mode ground energies: 20, 80 meV
Share of D^2 in lower mode: 80.0 %
W with two modes: 17.292 %
Mode rotation angle: 10 degrees
W with two rotated modes: 21.475 %
Loss from rotation alone, D=0: 1.668 %
W with displacement times 0.95: 13.848 %
W with displacement times 1.05: 8.940 %
```
